**Sphere against cylinder in an equibiaxially mismatched bilayer disc**

A cylinder releases only the fraction (1+nu)/2 of the bending energy that an unconstrained sphere releases, where nu is the common Poisson ratio; large discs become near-cylinders because a sphere must also stretch. The size parameter is eta = k0 R²/h, with k0 the natural curvature, R the disc radius and h the thickness. The program asserts the release ratio against direct layer-energy minimization, including a case with unequal Poisson ratios. It asserts the stretching energy E h K² R⁴/384, with E Young's modulus and K the Gaussian curvature, against a calculation with relaxed in-plane displacements. It also compares the uniform-curvature branches with numerical minima, and the best axisymmetric shape with a free near-cylinder. For the silicon example at 30 µm, the output gives released fractions of 0.488 for the axisymmetric shape and 0.681 for the near-cylinder. The cap loses stability at a radius of 12.15 µm in the uniform-curvature model and 12.38 µm in the polynomial calculation.

## Verification by program

```python
"""
Result under test: an equibiaxially mismatched bilayer releases LESS bending
energy as a cylinder than as a sphere, by the factor (1+nu)/2. Large discs
become near-cylinders because a sphere has Gaussian curvature and must stretch.

E, nu  : Young's modulus and Poisson ratio        h, R : thickness, disc radius
k0     : natural (unconstrained) curvature        eta  : k0*R^2/h
Disc calculations use in-plane length R, deflection h and energy per area
E*h*(h/R)^4. Curvatures are then in units h/R^2. Layer sums use GPa and nm,
so that their energies per area are in GPa nm = J/m^2.
"""
import math
import numpy as np
from scipy import constants
from scipy.optimize import minimize, brentq


def isotropic_stiffness(young, nu):
    return young / (1 - nu**2) * np.array(
        [[1, nu, 0], [nu, 1, 0], [0, 0, (1 - nu) / 2]])


def laminate_minimum(layers, free):
    """Minimize layer energy over selected entries of (ex, ey, kx, ky)."""
    hessian, force, constant = np.zeros((4, 4)), np.zeros(4), 0.0
    nodes, weights = np.polynomial.legendre.leggauss(3)
    for young, nu, bottom, top, mismatch in layers:
        stiffness = isotropic_stiffness(young, nu)[:2, :2]
        target = mismatch * np.ones(2)
        for node, weight in zip(nodes, weights):
            z = (top + bottom) / 2 + node * (top - bottom) / 2
            dz = weight * (top - bottom) / 2
            strain = np.array([[1, 0, z, 0], [0, 1, 0, z]])
            hessian += dz * strain.T @ stiffness @ strain
            force += dz * strain.T @ stiffness @ target
            constant += dz * target @ stiffness @ target / 2
    state = np.zeros(4)
    state[free] = np.linalg.solve(hessian[np.ix_(free, free)], force[free])
    energy = constant - force @ state + state @ hessian @ state / 2
    return energy, state


def laminate_releases(layers):
    flat, _ = laminate_minimum(layers, [0, 1])
    sphere, sphere_state = laminate_minimum(layers, [0, 1, 2, 3])
    cylinder, cylinder_state = laminate_minimum(layers, [0, 1, 2])
    return (flat, flat - sphere, flat - cylinder,
            sphere_state[2], cylinder_state[2])


class Disc:
    """Moderate-slope plate with polynomial deflection, free edge."""

    def __init__(self, stiffness, degree=8):
        nodes, weights = np.polynomial.legendre.leggauss(12)
        radius = np.sqrt((nodes + 1) / 2)
        angle = (np.arange(8) + 0.5) * np.pi / 16
        x = np.outer(radius, np.cos(angle)).ravel()
        y = np.outer(radius, np.sin(angle)).ravel()
        self.weight = np.repeat(weights / 2, 8) / 8
        self.radius = np.hypot(x, y)
        root = np.linalg.cholesky(stiffness).T

        def derivative(i, j, dx, dy):
            return (math.perm(i, dx) * math.perm(j, dy)
                    * x**max(i - dx, 0) * y**max(j - dy, 0))

        def embed(strain):
            scaled = np.einsum('ab,bmp->map', root, strain)
            scaled = scaled * np.sqrt(self.weight)
            return scaled.reshape(scaled.shape[0], -1)

        self.powers = [(2*a, 2*b) for a in range(degree//2 + 1)
                       for b in range(degree//2 + 1 - a) if a + b > 0]
        n = len(self.powers)
        wx = np.array([derivative(i, j, 1, 0) for i, j in self.powers])
        wy = np.array([derivative(i, j, 0, 1) for i, j in self.powers])
        self.curvature = np.array([
            [derivative(i, j, 2, 0) for i, j in self.powers],
            [derivative(i, j, 0, 2) for i, j in self.powers],
            [2 * derivative(i, j, 1, 1) for i, j in self.powers]])
        self.bend = embed(self.curvature) / np.sqrt(12)
        equal = np.zeros((3, 1, x.size))
        equal[:2] = 1
        self.natural = embed(equal)[0] / np.sqrt(12)

        zero, inplane = np.zeros_like(x), []
        for i in range(1, 2*degree, 2):
            for j in range(0, 2*degree - i, 2):
                inplane.append([derivative(i, j, 1, 0), zero,
                                derivative(i, j, 0, 1)])
                inplane.append([zero, derivative(j, i, 0, 1),
                                derivative(j, i, 1, 0)])
        compatible = embed(np.array(inplane).transpose(1, 0, 2))
        q, _ = np.linalg.qr(compatible.T)
        pair = np.array([wx[:, None] * wx[None] / 2,
                         wy[:, None] * wy[None] / 2,
                         (wx[:, None]*wy[None] + wy[:, None]*wx[None]) / 2])
        stretch = embed(pair.reshape(3, n*n, x.size))
        stretch = stretch - (stretch @ q) @ q.T
        self.stretch = stretch.reshape(n, n, -1)

    def uniform(self, kx, ky):
        coefficients = np.zeros(len(self.powers))
        coefficients[self.powers.index((2, 0))] = kx / 2
        coefficients[self.powers.index((0, 2))] = ky / 2
        return coefficients

    def axisymmetric_basis(self):
        top = max(i for i, j in self.powers) // 2
        basis = np.zeros((len(self.powers), top))
        for row, (i, j) in enumerate(self.powers):
            basis[row, (i + j)//2 - 1] = math.comb((i + j)//2, i//2)
        return basis

    def stretching(self, c):
        residual = np.einsum('i,j,ijm->m', c, c, self.stretch)
        return residual @ residual / 2

    def energy(self, c, eta):
        bending = c @ self.bend - eta * self.natural
        return bending @ bending / 2 + self.stretching(c)

    def full_hessian(self, c):
        slope = 2 * np.einsum('j,ijm->im', c, self.stretch)
        residual = np.einsum('i,im->m', c, slope) / 2
        return (self.bend @ self.bend.T + slope @ slope.T
                + 2 * self.stretch @ residual)

    def relax(self, eta, start, basis=None):
        """Stationary minimum within a linear family of deflections."""
        if basis is None:
            basis = np.eye(len(self.powers))
        projected = basis.T @ self.bend
        lower = np.linalg.cholesky(projected @ projected.T)
        basis = basis @ np.linalg.inv(lower).T
        amplitude = np.linalg.lstsq(basis, start, rcond=None)[0]

        def value(a):
            return self.energy(basis @ a, eta)

        def gradient(a):
            c = basis @ a
            slope = 2 * np.einsum('j,ijm->im', c, self.stretch)
            residual = np.einsum('i,im->m', c, slope) / 2
            bending = c @ self.bend - eta * self.natural
            return basis.T @ (self.bend @ bending + slope @ residual)

        def hessian(a):
            return basis.T @ self.full_hessian(basis @ a) @ basis

        found = minimize(value, amplitude, jac=gradient, hess=hessian,
                         method='trust-exact', options={'gtol': 1e-3})
        amplitude = found.x
        for _ in range(5):
            amplitude = amplitude - np.linalg.solve(
                hessian(amplitude), gradient(amplitude))
        assert np.linalg.norm(gradient(amplitude)) < 1e-6
        assert np.linalg.eigvalsh(hessian(amplitude))[0] > 0
        return basis @ amplitude

    def fraction(self, c, eta):
        """Energy release divided by the unconstrained spherical release."""
        flat = eta**2 * self.natural @ self.natural / 2
        return 1 - self.energy(c, eta) / flat


# Bending alone: direct layer energies, unequal moduli, then unequal nu.
test_nu = 0.31
unequal_modulus = [(70., test_nu, 0., 40., 0.),
                   (190., test_nu, 40., 65., 0.002)]
_, sphere, cylinder, ks, kc = laminate_releases(unequal_modulus)
assert abs(cylinder / sphere - (1 + test_nu) / 2) < 1e-9
assert abs(kc / ks - (1 + test_nu)) < 1e-9

unequal_nu = [(70., 0.10, 0., 40., 0.), (190., 0.42, 40., 65., 0.002)]
_, sphere, cylinder, _, _ = laminate_releases(unequal_nu)
mode_stiffness = []
for sign in (-1, 1):
    moduli = [(E / (1 + sign*nu), a, b) for E, nu, a, b, _ in unequal_nu]
    zeroth = sum(g * (b - a) for g, a, b in moduli)
    first = sum(g * (b**2 - a**2) / 2 for g, a, b in moduli)
    second = sum(g * (b**3 - a**3) / 3 for g, a, b in moduli)
    mode_stiffness.append(second - first**2 / zeroth)
unequal_fraction = cylinder / sphere
assert abs(unequal_fraction - mode_stiffness[0] / sum(mode_stiffness)) < 1e-9

# Rough silicon values; both layers are silicon, one heavily boron-doped.
c11, c12, c44 = 166., 64., 80.          # GPa
layer, mismatch, disc_radius = 100., 1e-3, 30e3   # nm, 1, nm
h = 2 * layer
q11, q12 = c11 - c12**2/c11, c12 - c12**2/c11
nu = q12 / q11
young = q11 * (1 - nu**2)
example = [(young, nu, -layer, 0., 0.), (young, nu, 0., layer, mismatch)]
flat, sphere, cylinder, k0, kcyl = laminate_releases(example)
rigidity = young * h**3 / (12 * (1 - nu**2))
assert abs(k0 / (1.5 * mismatch / h) - 1) < 1e-9
assert abs(sphere / (rigidity * (1 + nu) * k0**2) - 1) < 1e-8
assert abs(cylinder / (rigidity * (1 + nu)**2 * k0**2 / 2) - 1) < 1e-8
eta = k0 * disc_radius**2 / h
cylinder_fraction = cylinder / sphere

# Stretching from relaxed in-plane displacements, against the closed form.
disc = Disc(isotropic_stiffness(1., nu))
for kx, ky in ((2., 3.), (1.5, -2.), (4., 4.)):
    computed = disc.stretching(disc.uniform(kx, ky))
    assert abs(computed / ((kx * ky)**2 / 384) - 1) < 1e-7
assert disc.stretching(disc.uniform(5., 0.)) < 1e-12
sphere_at_four = disc.energy(disc.uniform(4., 4.), 4.)
cylinder_at_four = disc.energy(disc.uniform(4. * (1 + nu), 0.), 4.)
assert abs(sphere_at_four / cylinder_at_four - 1) < 1e-7

# Uniform-curvature family: minimized energies against both branches.
uniform_basis = np.column_stack([disc.uniform(1, 0), disc.uniform(0, 1)])
eta_critical = 8 / (1 + nu)**1.5
for trial in (0.9 * eta_critical, 1.2 * eta_critical, eta):
    start = disc.uniform((1 + nu) * trial, 0.1)
    state = disc.relax(trial, start, uniform_basis)
    kx, ky = 2 * state[disc.powers.index((2, 0))], \
        2 * state[disc.powers.index((0, 2))]
    if trial < eta_critical:
        assert abs(kx - ky) < 1e-5
    else:
        assert abs(kx + ky - (1 + nu) * trial) < 1e-5
        assert abs(kx * ky - 16 / (1 + nu)) < 1e-5
        predicted = (1 + nu)/2 + 8*(1 - nu)/((1 + nu)**2 * trial**2)
        assert abs(disc.fraction(state, trial) - predicted) < 1e-7
uniform_fraction = disc.fraction(state, eta)


def cap_curvature(load):
    return brentq(lambda k: k - load + (1 - nu) * k**3 / 16, 0, load)


cap = disc.relax(eta, disc.uniform(cap_curvature(eta), cap_curvature(eta)),
                 disc.uniform(1, 1)[:, None])
assert abs(2 * cap[disc.powers.index((2, 0))] - cap_curvature(eta)) < 1e-5
uniform_cap_fraction = disc.fraction(cap, eta)
cap_series = [disc.fraction(disc.uniform(cap_curvature(t), cap_curvature(t)), t)
              for t in (eta, 10*eta, 100*eta, 1000*eta)]
assert all(b < a for a, b in zip(cap_series, cap_series[1:]))
assert cap_series[-1] < 0.01


# Nonuniform shapes: best axisymmetric state and near-cylinder, even in x and y.
def axisymmetric(plate, load):
    k = cap_curvature(load)
    return plate.relax(load, plate.uniform(k, k), plate.axisymmetric_basis())


def near_cylinder(plate, load, effective_nu):
    return plate.relax(load, plate.uniform((1 + effective_nu) * load, 0))


axis_state = axisymmetric(disc, eta)
free_state = near_cylinder(disc, eta, nu)
axis_fraction = disc.fraction(axis_state, eta)
free_fraction = disc.fraction(free_state, eta)
double_eta = 4 * eta
axis_double = disc.fraction(axisymmetric(disc, double_eta), double_eta)
free_double = disc.fraction(near_cylinder(disc, double_eta, nu), double_eta)
assert axis_fraction < cylinder_fraction < free_fraction
assert axis_double < axis_fraction
assert cylinder_fraction < free_double < free_fraction < 1
inside = disc.radius < 0.5
center = np.average(np.einsum('n,anp->ap', free_state, disc.curvature)
                    [:2, inside], axis=1, weights=disc.weight[inside]) / eta
assert abs(center[0] - (1 + nu)) < 0.12 and abs(center[1]) < 0.12

# Basis truncation check: two polynomial degrees must agree to 0.02.
coarse = Disc(isotropic_stiffness(1., nu), degree=6)
axis_change = abs(coarse.fraction(axisymmetric(coarse, eta), eta)
                  - axis_fraction)
free_change = abs(coarse.fraction(near_cylinder(coarse, eta, nu), eta)
                  - free_fraction)
assert axis_change < 0.02 and free_change < 0.02


def softest_mode(load):
    return np.linalg.eigvalsh(disc.full_hessian(axisymmetric(disc, load)))[0]


eta_stability = brentq(softest_mode, 3., 12., xtol=1e-5)
# Uniform curvature is an approximation, hence the broad comparison.
assert abs(eta_stability / eta_critical - 1) < 0.30

# Cubic anisotropy, including rotation of the rolling direction by 45 degrees.
q100 = np.array([[q11, q12, 0], [q12, q11, 0], [0, 0, c44]]) / young
average = (q11 + q12) / 2
q110 = np.array([[average + c44, average - c44, 0],
                 [average - c44, average + c44, 0],
                 [0, 0, (q11 - q12) / 2]]) / young
equal = np.array([1., 1., 0.])


def direction_fraction(angle):
    c, s = np.cos(angle), np.sin(angle)
    bend = np.array([c*c, s*s, 2*c*s])
    return ((equal @ q100 @ bend)**2 / (bend @ q100 @ bend)
            / (equal @ q100 @ equal))


fraction100, fraction110 = direction_fraction(0), direction_fraction(np.pi/4)
nu110 = q110[0, 1] / q110[0, 0]
assert abs(fraction110 - (1 + nu110) / 2) < 1e-10
scan = [direction_fraction(a) for a in np.linspace(0, np.pi/2, 181)]
assert abs(max(scan) - fraction100) < 1e-10
assert abs(min(scan) - fraction110) < 1e-10
cubic100, cubic110 = Disc(q100), Disc(q110)
free100 = cubic100.fraction(near_cylinder(cubic100, eta, nu), eta)
free110 = cubic110.fraction(near_cylinder(cubic110, eta, nu110), eta)
assert free100 > free110
stretch_ratio = (cubic100.stretching(cubic100.uniform(1, 1))
                 / disc.stretching(disc.uniform(1, 1)))

# Other omitted effects; density, oxide stress and line energy are rough.
density, oxide_thickness, oxide_stress = 2330., 1., 0.3  # kg/m3, nm, GPa
height = kcyl * disc_radius**2 / 2
gravity = density * constants.g * h*1e-9 * height*1e-9
oxide_moment = oxide_stress * oxide_thickness * h / 2
mismatch_moment = rigidity * (1 + nu) * k0
burgers = (constants.physical_constants['lattice parameter of silicon'][0]
           * 1e9 / np.sqrt(2))
dislocation_drive = (8*np.pi*(1 + nu)*mismatch*layer*0.5
                     / (burgers*(1 - nu/4)*(np.log(layer/burgers) + 1)))
held_stretch = young * h * k0**4 * disc_radius**4 / 384


def show(label, value, unit='', digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Input C11", c11, "GPa")
show("Input C12", c12, "GPa")
show("Input C44", c44, "GPa")
show("Each layer thickness", layer, "nm")
show("Total thickness", h, "nm")
show("Mismatch strain", mismatch)
show("Disc radius", disc_radius/1e3, "um")
show("Young modulus along <100>", young, "GPa")
show("Poisson ratio along <100>", nu)
show("Natural sphere radius", 1/k0/1e3, "um")
show("Cylinder radius", 1/kcyl/1e3, "um")
show("Circumference of one full turn", 2*np.pi/kcyl/1e3, "um")
show("Flat relaxed energy", flat*1e3, "mJ/m2")
show("Unconstrained sphere release", sphere*1e3, "mJ/m2")
show("Cylinder release", cylinder*1e3, "mJ/m2")
show("Cylinder/sphere release", cylinder_fraction)
show("Test pair nu=0.10,0.42: cylinder/sphere", unequal_fraction)
show("Stretching if sphere is held at k0", held_stretch*1e3, "mJ/m2")
show("Size parameter eta", eta)
show("Critical eta, uniform curvature", eta_critical)
show("Critical eta, nonuniform cap", eta_stability)
show("Critical radius, uniform", np.sqrt(eta_critical*h/k0)/1e3, "um")
show("Critical radius, nonuniform", np.sqrt(eta_stability*h/k0)/1e3, "um")
show("Held sphere equals cylinder at radius", np.sqrt(4*h/k0)/1e3, "um")
print("Fractions below are of the unconstrained sphere release")
show("Uniform cap, example radius", uniform_cap_fraction)
show("Uniform two-curvature state", uniform_fraction)
show("Best axisymmetric, example radius", axis_fraction, digits=3)
show("Free near-cylinder, example radius", free_fraction, digits=3)
show("Best axisymmetric, doubled radius", axis_double, digits=3)
show("Free near-cylinder, doubled radius", free_double, digits=3)
show("Axisymmetric change, degree 6 to 8", axis_change, digits=2)
show("Near-cylinder change, degree 6 to 8", free_change, digits=2)
show("Inner mean curvature kx/k0", center[0], digits=3)
show("Inner mean curvature ky/k0", center[1], digits=2)
show("Cubic ideal cylinder, bending along <100>", fraction100)
show("Cubic ideal cylinder, bending along <110>", fraction110)
show("Cubic free disc, bending along <100>", free100, digits=3)
show("Cubic disc, bending held along <110>", free110, digits=3)
show("Cubic/isotropic stretching at equal K", stretch_ratio, digits=3)
show("Cylinder edge slope estimate R*kcyl", disc_radius*kcyl, digits=3)
show("Square of edge slope estimate", (disc_radius*kcyl)**2, digits=2)
show("Gravity/cylinder release", gravity/cylinder, digits=2)
show("Rough density input", density, "kg/m3")
show("Rough oxide thickness input", oxide_thickness, "nm")
show("Rough oxide stress input", oxide_stress, "GPa")
show("One-sided oxide/mismatch moment", oxide_moment/mismatch_moment, digits=2)
show("Burgers vector length", burgers, "nm", 3)
show("Dislocation drive/line resistance", dislocation_drive, digits=2)
print("PASS")
```

Printed output:

```
Input C11: 166 GPa
Input C12: 64 GPa
Input C44: 80 GPa
Each layer thickness: 100 nm
Total thickness: 200 nm
Mismatch strain: 0.001
Disc radius: 30 um
Young modulus along <100>: 130.4 GPa
Poisson ratio along <100>: 0.2783
Natural sphere radius: 133.3 um
Cylinder radius: 104.3 um
Circumference of one full turn: 655.4 um
Flat relaxed energy: 9.033 mJ/m2
Unconstrained sphere release: 6.774 mJ/m2
Cylinder release: 4.33 mJ/m2
Cylinder/sphere release: 0.6391
Test pair nu=0.10,0.42: cylinder/sphere: 0.6123
Stretching if sphere is held at k0: 174 mJ/m2
Size parameter eta: 33.75
Critical eta, uniform curvature: 5.536
Critical eta, nonuniform cap: 5.748
Critical radius, uniform: 12.15 um
Critical radius, nonuniform: 12.38 um
Held sphere equals cylinder at radius: 10.33 um
Fractions below are of the unconstrained sphere release
Uniform cap, example radius: 0.3374
Uniform two-curvature state: 0.6422
Best axisymmetric, example radius: 0.488
Free near-cylinder, example radius: 0.681
Best axisymmetric, doubled radius: 0.311
Free near-cylinder, doubled radius: 0.657
Axisymmetric change, degree 6 to 8: 0.00056
Near-cylinder change, degree 6 to 8: 0.00028
Inner mean curvature kx/k0: 1.17
Inner mean curvature ky/k0: -0.014
Cubic ideal cylinder, bending along <100>: 0.6391
Cubic ideal cylinder, bending along <110>: 0.5303
Cubic free disc, bending along <100>: 0.676
Cubic disc, bending held along <110>: 0.603
Cubic/isotropic stretching at equal K: 1.13
Cylinder edge slope estimate R*kcyl: 0.288
Square of edge slope estimate: 0.083
Gravity/cylinder release: 4.6e-06
Rough density input: 2330 kg/m3
Rough oxide thickness input: 1 nm
Rough oxide stress input: 0.3 GPa
One-sided oxide/mismatch moment: 0.033
Burgers vector length: 0.384 nm
Dislocation drive/line resistance: 0.69
PASS
```
